Why Nitrogen-Doped 6H-SiC Is Green and 4H-SiC Is Brownish

Two silicon carbide wafers can have the same composition, the same nitrogen content and the same thickness, and still look different. The 6H wafer is green and the 4H wafer is yellowish to brown. Pure crystals of both are nearly colourless, because their band gaps, roughly 3.0 and 3.3 eV, lie near or beyond the violet end of the visible range. Nitrogen is needed for the colour, yet the same impurity gives two colours. What differs is the order in which the atomic layers are stacked.

**What the nitrogen supplies**

Nitrogen on a carbon site has one valence electron more than the atom it replaces. At low temperature this electron is weakly bound to the donor, and on warming it can enter the lowest conduction band, whose minimum lies at or near the M point of the hexagonal zone. Either way its state is built mainly from the bottom of that band. Apart from the far violet in 6H, a visible photon cannot lift a valence electron across the gap, but one of suitable energy can lift this donor electron into a higher conduction band.

The photon brings energy and almost no momentum. At 500 nm in a medium of refractive index 2.7, its wavevector is 2π × 2.7/500 nm ≈ 0.03 nm⁻¹, while the scale of the cubic zone is 2π/0.436 nm ≈ 14 nm⁻¹. Without help from phonons or impurities, the transition is therefore vertical:

ħω = E_f(k) − E_1(k).

Here 1 labels the lowest conduction band and f a higher one. The colour depends on which of these differences fall in the visible range, and on how strongly each one absorbs.

**From a transition to an absorption coefficient**

Let the light have electric field E₀ cos ωt along a unit vector u. Its vector potential is −(E₀/ω)u sin ωt. For an electron of charge −e, the coupling to first order is e A·v, where v = (1/ħ)∂H/∂k is the velocity operator. The sine is a sum of two exponentials, each with half the amplitude, and one of them drives absorption. Its matrix element has magnitude eE₀|v_f1|/(2ω), with v_f1 the component along u. Fermi's golden rule gives the rate

R = (2π/ħ) [e²E₀²|v_f1|²/(4ω²)] δ(E_f − E_1 − ħω).

The intensity in a medium of index n is I = ½nε₀cE₀². The cross-section is absorbed power divided by intensity:

σ = ħωR/I = [πe²|v_f1|²/(nε₀cω)] δ(E_f − E_1 − ħω).

The oscillator strength is defined by f = 2m|v_f1|²/(E_f − E_1), with m the free-electron mass. On resonance |v_f1|² = fħω/(2m), and the frequency cancels:

σ = [πe²ħ/(2ε₀mc)] (f/n) g(ħω − E_f + E_1).

The delta function has been replaced by a normalized line shape g, because real lines have width. The bracket equals 1.098 × 10⁻¹⁶ cm² eV. This expression neglects local-field corrections and treats the electrons as independent.

With N electrons per unit volume, a slice dz removes Nσ dz of the light. Integrating dI = −αI dz with α = Nσ gives the transmission exp(−αd) through thickness d, apart from reflection at the faces.

**Why folding alone gives no new colour**

Every SiC polytype is a stack of the same bilayers, each made of one silicon and one carbon sheet. Going up by one bilayer, the atoms also step sideways, in one of two senses, + or −. The repeating patterns are

cubic: + + + …
4H: + + − −
6H: + + + − − −

The bilayer height is h = 4.36 Å/√3 = 2.52 Å, so the repeat lengths are 4h = 10.1 Å and 6h = 15.1 Å.

A longer repeat makes a shorter Brillouin zone, and bands from several cubic wavevectors are folded onto one point. It is tempting to read the new vertical gaps as new absorption lines. That fails for a crystal that is still cubic. Let T be a cubic lattice translation by t. A cubic Bloch state obeys T|k⟩ = exp(iφ)|k⟩, where φ is k·t up to a sign convention. The velocity operator is unchanged by T, because the Hamiltonian is periodic and a constant shift of position drops out of a commutator. Hence

⟨k′|v|k⟩ = ⟨k′|T†vT|k⟩ = exp[i(φ − φ′)] ⟨k′|v|k⟩.

If the difference between k and k′ is not a cubic reciprocal vector, some t makes the exponential different from 1, and the matrix element must vanish. Folding has renamed the states without changing the physics.

A calculation on cubic SiC in a three-bilayer cell shows this for transitions from the lowest conduction state at M to the next eleven states. Those between different cubic wavevectors have f no larger than 10⁻²⁶, which is numerical zero. The strongest transition with the same cubic wavevector has f = 0.130, summed over three polarizations, at 2.75 eV. This energy is for a plane-wave cutoff of 12 hartree. It rises to 2.80 eV at 16 hartree and 2.84 eV at 36 hartree, with f almost unchanged.

**What twinning changes: a two-state model**

In 4H and 6H the sideways step reverses periodically. The cubic translation is then no longer a symmetry, and the changed potential couples states of different cubic wavevector. The smallest model has two such states, a and b, with energies E_a < E_b and a coupling W made real and positive by choice of phase. Write Δ = E_b − E_a. The eigenvalue condition is

(E_a − E)(E_b − E) − W² = 0,

so the two levels are separated by

D = √(Δ² + 4W²).

For the states, take

|1⟩ = cos θ |a⟩ − sin θ |b⟩,
|2⟩ = sin θ |a⟩ + cos θ |b⟩.

They are eigenstates when ⟨2|H|1⟩ vanishes:

−½Δ sin 2θ + W cos 2θ = 0.

Thus tan 2θ = 2W/Δ and sin 2θ = 2W/D. Now evaluate the velocity between them. In this model the changed potential is taken as local, so it commutes with position and leaves the velocity operator as it was in the cubic crystal. The cross terms ⟨a|v|b⟩ then vanish by the argument above, which leaves the two band velocities v_a and v_b:

⟨2|v|1⟩ = sin θ cos θ (v_a − v_b) = W(v_a − v_b)/D.

The oscillator strength follows:

f = 2mW²(v_a − v_b)²/D³.

For Δ > 0 and W → 0 the line is dark, as it must be. A finite W makes it bright, provided the two velocities differ along the light's polarization, and moves its energy from Δ to D. When W is much larger than Δ, D approaches 2W and f falls as 1/W, so stronger coupling does not increase the absorption without limit.

The stacking period enters through the choice of states. A polytype with p bilayers per repeat has reciprocal vectors spaced by 2π/(ph) along c. The cubic stacking repeats along c after three bilayers, so these vectors, reduced to the cubic zone, link cubic wavevectors spaced by 2π/(12h) in 4H and 2π/(6h) in 6H. Different states are therefore mixed and different gaps result. The two-state model shows why the polytypes need not share a spectrum. It does not predict which line is strongest, because the twinning is not a small disturbance and many states take part. That requires the bands themselves.

**The calculated lines**

The bands were calculated in the local-density approximation with GTH pseudopotentials and plane waves up to 16 hartree. The potential was made self-consistent in cubic SiC, then carried over bilayer by bilayer into ideal 4H and 6H stacks. Left out are the rearrangement of charge and atoms where the stacking reverses, spontaneous polarization, and quasiparticle corrections. The transitions start from the lowest conduction state at M.

For light travelling along c, the electric field is perpendicular to c. The strongest visible lines are then

4H: 2.48 eV (500 nm), f = 0.093
6H: 1.86 eV (667 nm), f = 0.102

Each f is the average over two perpendicular directions in the plane, which is what the three equivalent M valleys give together when equally filled. The strengths are similar and the energies differ by 0.62 eV. The polytype has moved the absorption across the visible range.

Polarization matters too. Both crystals have a screw symmetry S, which rotates by half a turn about c and advances by half a repeat. At M, applying S twice gives a translation by one repeat with phase 1, so each state has S = +1 or −1. The rotation reverses velocities perpendicular to c and leaves the velocity along c unchanged. Light with E perpendicular to c must therefore change the sign of S, while light with E along c must keep it. In 4H the transition at 1.91 eV has f = 0.317 for E along c and zero, to the printed accuracy, for E perpendicular to c. In this model the colour of 4H depends on the viewing direction, and the comparison below holds for light travelling along c.

**From lines to wafers**

Take N = 5 × 10¹⁸ cm⁻³ and d = 0.35 mm for both wafers, rough values for conducting substrates. The index is 2.7, and each line is a Gaussian with a chosen full width at half maximum of 0.30 eV. The peak of such a Gaussian is √(4 ln 2/π)/0.30 eV = 3.13 eV⁻¹. For the main line of 4H,

α_peak = 5 × 10¹⁸ × 1.098 × 10⁻¹⁶ × (0.093/2.7) × 3.13 ≈ 59 cm⁻¹.

At other wavelengths the tails of all the lines add up:

4H: α = 14 cm⁻¹ at 460 nm, 32 at 530 nm, 0.05 at 620 nm
6H: α = 4.7 cm⁻¹ at 460 nm, 5.7 at 530 nm, 35 at 620 nm

Through 0.035 cm, the 4H wafer transmits exp(−0.50) = 0.61 at 460 nm and almost everything at 620 nm. The 6H wafer transmits 0.85 at 460 nm and exp(−1.23) = 0.29 at 620 nm. The ratio of absorption at 460 nm to that at 620 nm is 289 in 4H and 0.135 in 6H. The large value should not be taken literally, since it depends on the far tail of an assumed Gaussian. The result that matters is that, for electrons starting at M, the two spectra are weighted in opposite ways.

**Where the calculated colour fails**

The response of the eye turns a transmission spectrum into linear red, green and blue values, scaled so that a clear plate gives 1, 1, 1. A value above 1 means that a standard display showing the clear plate as its full white could not reproduce the colour at its true brightness. The calculated 6H wafer gives 0.34, 0.82, 0.89, a blue-green. The calculated 4H wafer gives 1.32, 0.48, 0.69, which is a purplish red and not brown.

The reason is the position of the 4H line. At 500 nm it removes much of the green. The observed bands are centred at roughly 460 nm (2.70 eV) in 4H and 620 nm (2.00 eV) in 6H, so the calculated lines are too low by about 0.22 and 0.14 eV. A single band at each observed centre, with the same width and a peak optical depth αd = 1, gives

band at 460 nm: 1.07, 0.97, 0.49, a yellow
band at 620 nm: 0.22, 0.86, 1.03, a blue-green

For electrons starting at M, the calculation thus supports the mechanism and the order of the two main lines, but the yellow of 4H needs the observed band position. An error of two tenths of an electronvolt, modest for a calculated band energy, is enough to change the hue.

Several possible sources of the error can be sized. Raising the plane-wave cutoff from 12 to 16 hartree moves the main lines by 0.02 eV or less. A denser k mesh for the cubic potential, or a smoother joint between bilayers, moves them by less than 0.01 eV. These shifts are much smaller than the discrepancy, but 16 hartree is not fully converged: in cubic SiC, separations between conduction levels still move by 0.02 to 0.10 eV between 16 and 36 hartree. The starting point in the band matters differently in the two crystals. In 4H the lowest conduction state halfway from M to L lies between 0.15 and 0.2 eV above the one at M, so few free electrons reach it. In 6H the two are level to about 0.02 eV. Starting halfway there lowers the main 6H line by 0.26 eV and leaves it about a third as strong, so electrons spread along that direction would broaden this line towards the red. Another line takes over the strength. In a self-consistent calculation at 12 hartree, the strongest visible line halfway to L lies near 2.85 eV with f ≈ 0.09. For electrons starting 0, ¼, ½ and ¾ of the way from M to L, α at 460 nm is about 2, 22, 27 and 27 cm⁻¹, and α at 620 nm about 44, 11, 0.2 and 0 cm⁻¹. The 6H colour calculated above is therefore that of electrons at M only, and the red weighting of 6H does not hold along the whole line. Donor binding raises the energy of a line instead. If the initial state lies a rough 0.1 eV below the band and the final state is not lowered with it, the photon must supply that energy as well, which would move a 620 nm line to 590 nm. Letting the charge rearrange self-consistently in the polytype lowers the 4H line by about 0.05 eV, which slightly worsens the agreement, and hardly moves the 6H line. The omitted quasiparticle effects and the relaxation of the atoms remain unsized.

**Yellow, brown and green in a real crystal**

Brown is a dark yellow or orange, seen against brighter surroundings. Removing blue supplies the hue but not the darkness. Part of the darkness can come from the ordinary free-carrier absorption that accompanies doping. In the Drude model, when the light oscillates many times between collisions,

α_D ≈ Ne²/(nε₀cm*ω²τ),

where m* is the effective mass and τ the collision time. This has no band of its own and grows smoothly towards the red. With a rough mass of 0.4 free-electron masses and a rough mobility of 50 cm²/Vs, it gives 2.6 cm⁻¹ at 460 nm and 4.7 cm⁻¹ at 620 nm. A 0.35 mm wafer loses only about 15 per cent at 620 nm in this way. A piece 5 mm thick would transmit exp(−4.7 × 0.5) ≈ 0.10 there, before any other loss. With the band at its observed position, a thin, lightly doped 4H wafer should therefore look pale yellow, and a thick, heavily doped one much darker. Because the Drude term removes more red than green, it supplies darkness but no shift towards orange, and the full brown hue is not derived here. The estimate is crude, because a mobility measured in a steady field need not describe scattering at optical frequencies. It also counts every donor electron as free. With the same mass, three valleys and an isolated-donor depth of 0.06 to 0.1 eV, only about 35 to 18 per cent are free at 300 K, which lowers α_D in proportion and raises the 5 mm transmission to about 0.44 to 0.66.

For 6H, the model leaves slightly more blue than green. A purer green requires some further loss of blue. The weaker calculated 6H line at 2.51 eV, with f = 0.022, does not supply it. Its centre at 494 nm lies between blue and green, and the absorption listed above is slightly larger at 530 nm than at 460 nm. Absorption across the 3.0 eV gap, which is not included, can help only a little: even if all light below 413 nm were removed, the calculated wafer would still transmit slightly more blue than green. A likelier source is the spread of electrons from M towards L. Those away from M absorb strongly at 460 nm and hardly at all at 530 nm, while those near M remove red, so a mixture of the two leaves green. A full thermal average over the band is not carried out here.

The count N should include electrons still bound to nitrogen as well as free ones, since both start from nearly the same band states. Freezing the carriers onto their donors should then replace the Drude background by a weaker one, from photoionization of the donors, while leaving the interband colour largely in place, with a modest shift in energy. The thermal energy at 300 K is 0.026 eV, and filling three equivalent valleys at this density takes about 0.013 eV with the rough mass used above. In 4H, where the band rises clearly from M towards L, the electrons spread only a little along that direction and mostly stay near M. In 6H the band is so flat from M towards L that even these small energies spread the electrons far along that direction, and the resulting shifts of the line can be comparable to the assumed width. The explanation would fail for a crystal whose visible absorption is dominated by other impurities or defects, or in which compensating acceptors have emptied the donors. The nitrogen would still be present, but the electrons that produce this colour would be gone.

The numerical output below gives some further lines and the colours for a crystal three times as thick.

Computed values

```
INPUT cubic lattice constant 4.36 A (rough)
INPUT N 5.0e+18 cm^-3, thickness 0.35 mm
INPUT refractive index 2.7, line FWHM 0.30 eV
Cutoffs: main 16, check 12 hartree
Cubic: folding error 0.00000 eV
Cubic: strongest line 2.75 eV, f 0.130
Cubic: largest f between different k 1.0e-26
Area of cross-section for f=1, n=1: 1.098e-16 cm2 eV
4H E perp c: 2.48 eV = 500 nm, f 0.0930
4H E perp c: 3.58 eV = 346 nm, f 0.0147
4H E perp c: 2.98 eV = 416 nm, f 0.0000
4H E perp c: 1.91 eV = 650 nm, f 0.0000
4H E par c: 1.91 eV, f 0.3166
4H E par c: 2.98 eV, f 0.0022
4H main visible line 2.480 eV
4H shifts: cutoff +0.011, k mesh -0.007 eV
4H shifts: joint +0.007, halfway M-L -0.163 eV
4H alpha at 460, 530, 620 nm: 14.15 32.24 0.05 cm^-1
4H alpha ratio 460/620 nm: 289
4H linear RGB at 0.35 mm: 1.324 0.481 0.693
4H linear RGB at 1.05 mm: 1.377 0.228 0.498
6H E perp c: 1.86 eV = 667 nm, f 0.1023
6H E perp c: 0.15 eV = 8213 nm, f 0.0312
6H E perp c: 2.51 eV = 494 nm, f 0.0215
6H E perp c: 3.41 eV = 364 nm, f 0.0128
6H E par c: 1.11 eV, f 1.7214
6H E par c: 3.54 eV, f 0.8324
6H main visible line 1.858 eV
6H shifts: cutoff -0.020, k mesh -0.004 eV
6H shifts: joint +0.002, halfway M-L -0.260 eV
6H alpha at 460, 530, 620 nm: 4.72 5.68 35.00 cm^-1
6H alpha ratio 460/620 nm: 0.135
6H linear RGB at 0.35 mm: 0.343 0.818 0.887
6H linear RGB at 1.05 mm: 0.101 0.548 0.727
4H rough observed 460 nm = 2.70 eV
4H one-band linear RGB: 1.070 0.972 0.485
6H rough observed 620 nm = 2.00 eV
6H one-band linear RGB: 0.219 0.862 1.032
INPUT rough mass 0.4 m_e, mobility 50 cm2/Vs
Drude alpha at 460, 620 nm: 2.58 4.68 cm^-1
Band filling at 0 K, 3 valleys: 0.013 eV
Thermal energy at 300 K: 0.026 eV
Rough donor depth 0.1 eV moves 620 nm to 590 nm
```
